# Stevens operator equivalents for Hund's-rule terms

Consider an ion with $n$ electrons in one open shell of orbital quantum number $l\ge1$, and write $g=2l+1$. The electrons share one normalized radial function, with moments $\langle r^k\rangle$. Angular momenta are in units of $\hbar$, $L_\pm=L_x\pm iL_y$, and the states carry Condon–Shortley phases. A *term* is a set of $(2L+1)(2S+1)$ states $|L,M_L;S,M_S\rangle$. The *Hund's-rule term* is the term with the largest $S$ and, for that $S$, the largest $L$.

With Cartesian indices $\mu,\nu$, define the quadrupole tensor of the electrons and a tensor built from their total orbital angular momentum:

$$Q_{\mu\nu}=\sum_{i=1}^n\left(3x_{i\mu}x_{i\nu}-\delta_{\mu\nu}r_i^2\right),\qquad T_{\mu\nu}(\mathbf L)=\tfrac32\left(L_\mu L_\nu+L_\nu L_\mu\right)-\delta_{\mu\nu}\mathbf L^2 .$$

The sign $\doteq$ means that two operators have equal matrix elements between the states of one term or, where stated, of one multiplet of given $J$.

## Problem 1. The form of the equivalent

Show that within a term with $L\ge1$ there is a number $\alpha$ such that

$$Q_{zz}=\sum_i\left(3z_i^2-r_i^2\right)\doteq\alpha\langle r^2\rangle\left[3L_z^2-L(L+1)\right],\tag{1}$$

and express $\alpha$ through a single expectation value.

**Solution.** Under the rotations generated by $\mathbf L$, each $\mathbf r_i$ and $\mathbf L$ itself transform as vectors. Both $Q_{\mu\nu}$ and $T_{\mu\nu}$ are symmetric and traceless, so each has five independent components that form an irreducible tensor of rank 2. By the Wigner–Eckart theorem, the matrix elements of either tensor within the term are the same Clebsch–Gordan coefficients multiplied by one reduced matrix element. Both tensors commute with $\mathbf S$, so their elements are diagonal in $M_S$ and independent of it.

In the state with $M_L=L$, the operator $T_{zz}=3L_z^2-L(L+1)$ has the value $L(2L-1)$, which is nonzero for $L\ge1$. The reduced element of $T$ is therefore nonzero, and we may call the ratio of the two reduced elements $\alpha\langle r^2\rangle$. Then

$$Q_{\mu\nu}\doteq\alpha\langle r^2\rangle\,T_{\mu\nu}(\mathbf L),$$

with one $\alpha$ for all components. The $zz$ component is Eq. (1), and the state with $M_L=L$, $M_S=S$ gives

$$\alpha\langle r^2\rangle=\frac{\langle L,L;S,S|Q_{zz}|L,L;S,S\rangle}{L(2L-1)}.\tag{2}$$

For $L=0$ the triangle rule makes both tensors vanish within the term, and $\alpha$ is not defined.

## Problem 2. One electron

Find the coefficient $\alpha_l$ for a single electron, and the expectation value of $3z^2-r^2$ in each orbital $|l,m\rangle$.

**Solution.** Put $u=\cos\theta$. The orbital with $m=l$ has an angular density proportional to $(1-u^2)^l$. For an integer $p\ge1$,

$$\frac{d}{du}\left[u^{2p-1}(1-u^2)^{l+1}\right]=(1-u^2)^l\left[(2p-1)u^{2p-2}-(2l+2p+1)u^{2p}\right].$$

The left side integrates to zero over $-1\le u\le1$. Hence $(2l+2p+1)\langle u^{2p}\rangle=(2p-1)\langle u^{2p-2}\rangle$, and

$$\langle u^2\rangle=\frac1{2l+3},\qquad\langle u^4\rangle=\frac{3}{(2l+3)(2l+5)}.\tag{3}$$

It follows that $\langle3z^2-r^2\rangle=\langle r^2\rangle\langle3u^2-1\rangle=-2l\langle r^2\rangle/(2l+3)$. Dividing by $l(2l-1)$, as Eq. (2) requires, gives $\alpha_l$, and Eq. (1) then supplies the value for every $m$:

$$\alpha_l=-\frac{2}{(2l-1)(2l+3)},\qquad\langle l,m|3z^2-r^2|l,m\rangle=\alpha_l\langle r^2\rangle\left[3{m}^2-l(l+1)\right].\tag{4}$$

For a d electron $\alpha_l=-2/21$, and the expectation values for $|m|=2,1,0$ are $-4/7$, $2/7$ and $4/7$ times $\langle r^2\rangle$.

## Problem 3. A shell less than half filled

Find $S$, $L$ and $\alpha$ for the Hund's-rule term with $1\le n<g$.

**Solution.** The largest $M_S$ is reached with all spins up. The largest $M_L$ compatible with this and with the Pauli principle is reached by filling $m=l,l-1,\dots,l-n+1$. This Slater determinant is annihilated by $S_+$ and by $L_+$, so it is the state $|L,L;S,S\rangle$ of the Hund's-rule term. The occupied values of $m$ are $n$ consecutive integers with mean $(g-n)/2$ and variance $(n^2-1)/12$. Therefore

$$S=\frac n2,\qquad L=\frac{n(g-n)}2.\tag{5}$$

The expectation value of a one-electron operator in a determinant is the sum of its expectation values in the occupied orbitals. By Eq. (4) we need the sum of $3{m}^2-l(l+1)$. The mean square of $m$ is the squared mean plus the variance, and $l(l+1)=(g^2-1)/4$, so

$$\begin{aligned}\sum_{m=l-n+1}^{l}\left[3{m}^2-l(l+1)\right]&=\frac n4\left[3(g-n)^2+(n^2-1)-(g^2-1)\right]\\&=\frac n2(g-n)(g-2n)=L(g-2n).\end{aligned}\tag{6}$$

Insert this in Eq. (2). The factor $L$ cancels, and $2n=4S$, which leaves

$$\alpha=\alpha_l\,\frac{2l+1-4S}{2L-1}.$$

The sum in Eq. (6) also holds for $n=g$, where it is zero. A complete set of $g$ orbitals of one spin direction thus contributes nothing to $\langle Q_{zz}\rangle$, and neither does a closed shell.

## Problem 4. A shell more than half filled

Extend the result to $g<n<2g$, and tabulate $\alpha$ for the d and f shells.

**Solution.** Let $n'=2g-n$ be the number of holes. In the state $|L,L;S,S\rangle$ all spin-up orbitals are filled, and the spin-down orbitals are filled from $m=l$ downward. The holes have spin down and $m=-l,\dots,-l+n'-1$. The full shell has $M_L=M_S=0$, so removing these electrons gives

$$S=\frac{n'}2,\qquad L=\frac{n'(g-n')}2,$$

which is Eq. (5) with $n'$ in place of $n$.

The sum of $3{m}^2-l(l+1)$ over the occupied orbitals equals the sum over the full shell, which is zero, minus the sum over the holes. The summand is even in $m$, so the sum over the holes is Eq. (6) with $n'$ in place of $n$. The occupied orbitals therefore give $-L(g-2n')=-L(2l+1-4S)$. Together with Problem 3 this yields

$$\boxed{\;\alpha=\mp\frac{2\,(2l+1-4S)}{(2l-1)(2l+3)(2L-1)}\;}\tag{7}$$

with the upper sign below half filling and the lower sign above it. Equations (1) and (7) hold within the Hund's-rule term of a single configuration $l^n$ with a common radial function, for $L\ge1$. At half filling $L=0$, and $Q_{zz}\doteq0$.

| Term | Below half filling | $\alpha$ | Above half filling | $\alpha$ |
|---|---|---|---|---|
| $^2D$ | $d^1$ | $-2/21$ | $d^9$ | $+2/21$ |
| $^3F$ | $d^2$ | $-2/105$ | $d^8$ | $+2/105$ |
| $^4F$ | $d^3$ | $+2/105$ | $d^7$ | $-2/105$ |
| $^5D$ | $d^4$ | $+2/21$ | $d^6$ | $-2/21$ |
| $^2F$ | $f^1$ | $-2/45$ | $f^{13}$ | $+2/45$ |
| $^3H$ | $f^2$ | $-2/135$ | $f^{12}$ | $+2/135$ |
| $^4I$ | $f^3$ | $-2/495$ | $f^{11}$ | $+2/495$ |
| $^5I$ | $f^4$ | $+2/495$ | $f^{10}$ | $-2/495$ |
| $^6H$ | $f^5$ | $+2/135$ | $f^9$ | $-2/135$ |
| $^7F$ | $f^6$ | $+2/45$ | $f^8$ | $-2/45$ |

Below half filling, the replacement $n\to g-n$ preserves $L$ and reverses $g-2n$. The sign of $\alpha$ thus changes at one quarter of the full shell, again at one half, and again at three quarters.

## Problem 5. A state that is not a single determinant

For $d^2$, verify Eq. (1) in the $^3F$ state with $M_L=1$, $M_S=1$. Find the element of $Q_{zz}$ between this state and the $^3P$ term.

**Solution.** Write $|m_1,m_2\rangle$ for the normalized determinant of two spin-up electrons. The state with $M_L=3$ is $|2,1\rangle$. One application of $L_-$ gives a multiple of $|2,0\rangle$, and a second gives a multiple of $\sqrt6\,|2,-1\rangle+2\,|1,0\rangle$. The orthogonal combination is annihilated by $L_+$ and belongs to $^3P$:

$$|{}^3F,1\rangle=\sqrt{\tfrac35}\,|2,-1\rangle+\sqrt{\tfrac25}\,|1,0\rangle,\qquad|{}^3P,1\rangle=\sqrt{\tfrac25}\,|2,-1\rangle-\sqrt{\tfrac35}\,|1,0\rangle .$$

The operator $Q_{zz}$ conserves the $m$ of each electron and is diagonal in the determinants. By Eq. (4) its values in $|2,-1\rangle$ and $|1,0\rangle$ are $-\tfrac27\langle r^2\rangle$ and $\tfrac67\langle r^2\rangle$. Hence

$$\langle{}^3F,1|Q_{zz}|{}^3F,1\rangle=\left(-\tfrac35\cdot\tfrac27+\tfrac25\cdot\tfrac67\right)\langle r^2\rangle=\tfrac6{35}\langle r^2\rangle .$$

Equation (1) gives $-\tfrac2{105}(3-12)\langle r^2\rangle$, which is the same. Between the two terms,

$$\langle{}^3P,1|Q_{zz}|{}^3F,1\rangle=\frac{\sqrt6}5\left(-\frac27-\frac67\right)\langle r^2\rangle=-\frac{8\sqrt6}{35}\langle r^2\rangle .$$

The corresponding element of $T_{zz}$ is zero, because $T_{zz}$ commutes with $\mathbf L^2$. The equivalence (1) therefore does not extend to elements between different terms.

## Problem 6. Recoupling to $J$

Let a multiplet with $J\ge1$ be formed from the Hund's-rule term alone, with $\mathbf J=\mathbf L+\mathbf S$. Find $\alpha_J$ in the relation

$$Q_{zz}\doteq\alpha_J\langle r^2\rangle\left[3J_z^2-J(J+1)\right]$$

within the multiplet. Evaluate it for Tb³⁺ ($4f^8$), Tm³⁺ ($4f^{12}$), Ti³⁺ ($3d^1$) and Cu²⁺ ($3d^9$). Take $J=L-S$ below half filling and $J=L+S$ above it, according to Hund's third rule.

**Solution.** The vector $\mathbf L$ is also a vector under the rotations generated by $\mathbf J$. The argument of Problem 1 then gives $T_{\mu\nu}(\mathbf L)\doteq\rho\,T_{\mu\nu}(\mathbf J)$ within the multiplet, with a number $\rho$, and $\alpha_J=\rho\alpha$. The components of $\mathbf J$ do not lead out of the multiplet, so we may multiply this relation from the right by $J_\mu J_\nu$ and sum over repeated indices.

The scalar $\Lambda=\mathbf L\cdot\mathbf J$ commutes with $\mathbf J$ and has the value

$$\Lambda=\tfrac12\left[J(J+1)+L(L+1)-S(S+1)\right].$$

With $[L_\nu,J_\mu]=i\epsilon_{\nu\mu\lambda}L_\lambda$ and $\mathbf L\times\mathbf L=i\mathbf L$, the two orderings in $T_{\mu\nu}$ give

$$L_\nu L_\mu J_\mu J_\nu=\Lambda^2,\qquad L_\mu L_\nu J_\mu J_\nu=\Lambda^2+i(\mathbf L\times\mathbf L)\cdot\mathbf J=\Lambda^2-\Lambda .$$

Therefore

$$T_{\mu\nu}(\mathbf L)J_\mu J_\nu=3\Lambda^2-\tfrac32\Lambda-L(L+1)J(J+1).$$

Replacing $\mathbf L$ by $\mathbf J$, and so $\Lambda$ by $J(J+1)$, gives $T_{\mu\nu}(\mathbf J)J_\mu J_\nu=\tfrac12J(J+1)(2J-1)(2J+3)$. The ratio of the two scalars is $\rho$:

$$\alpha_J=\alpha\,\frac{6\Lambda^2-3\Lambda-2L(L+1)J(J+1)}{J(J+1)(2J-1)(2J+3)}.\tag{8}$$

For $J=L+S$ we have $\Lambda=L(J+1)$, and the numerator factors as $L(2L-1)(J+1)(2J+3)$. For $J=L-S$ we have $\Lambda=J(L+1)$, and it factors as $(L+1)(2L+3)J(2J-1)$. Thus

$$\alpha_{J=L+S}=\alpha\,\frac{L(2L-1)}{J(2J-1)},\qquad\alpha_{J=L-S}=\alpha\,\frac{(L+1)(2L+3)}{(J+1)(2J+3)}.\tag{9}$$

| Ion | Multiplet | $\alpha$ | $\rho$ | $\alpha_J$ |
|---|---|---|---|---|
| Tb³⁺ | $^7F_6$ | $-2/45$ | $5/22$ | $-1/99$ |
| Tm³⁺ | $^3H_6$ | $+2/135$ | $15/22$ | $+1/99$ |
| Ti³⁺ | $^2D_{3/2}$ | $-2/21$ | $7/5$ | $-2/15$ |
| Cu²⁺ | $^2D_{5/2}$ | $+2/21$ | $3/5$ | $+2/35$ |

Tb³⁺ and Tm³⁺ have the same $J$ and opposite $\alpha_J$. To first order, a given axial field of rank 2 therefore orders their $|M_J|$ levels in opposite sequence.

## Problem 7. The rank-4 equivalent for $^2D$

Define the polynomials

$$p_4^0=35z^4-30z^2r^2+3r^4,\qquad p_4^4=x^4-6x^2y^2+y^4=\operatorname{Re}(x+iy)^4 .$$

Find their operator equivalents within the $^2D$ terms of $d^1$ and $d^9$.

**Solution.** The operators $\sum_i(x_i+iy_i)^4$ and $L_+^4$ are the highest components of two tensors of rank 4. The Wigner–Eckart theorem gives $\sum_i(x_i+iy_i)^4\doteq\beta\langle r^4\rangle L_+^4$, with a number $\beta$.

Take the commutator with $L_-$ four times on both sides. On the left, the rules $[L_-,x+iy]=-2z$, $[L_-,z]=x-iy$ and $[L_-,x-iy]=0$ turn $(x+iy)^4$ into $48\,p_4^0$. On the right, for $L=2$, the operator $L_+^4$ has the single nonzero element $\langle2|L_+^4|-2\rangle=24$. The four commutators turn it into $48\,O_4^0$, where $O_4^0$ is diagonal with the values $12$, $-48$ and $72$ for $|M_L|=2,1,0$. Hence

$$\begin{aligned}\sum_ip_4^0(\mathbf r_i)&\doteq\beta\langle r^4\rangle O_4^0,&O_4^0&=35L_z^4-155L_z^2+72,\\\sum_ip_4^4(\mathbf r_i)&\doteq\beta\langle r^4\rangle O_4^4,&O_4^4&=\tfrac12\left(L_+^4+L_-^4\right).\end{aligned}\tag{10}$$

The first line shows that $\beta$ is real. The second line then follows by averaging the relation for $L_+^4$ with its adjoint.

For $d^1$ with $m=2$, Eq. (3) gives $\langle u^2\rangle=1/7$ and $\langle u^4\rangle=1/21$. Then $\langle35u^4-30u^2+3\rangle=8/21=12\beta$, so $\beta=2/63$. The diagonal values of $O_4^0$ are even in $M_L$ and sum to zero, so the hole argument of Problem 4 reverses the sign for $d^9$. With $\sigma=+1$ for $d^1$ and $\sigma=-1$ for $d^9$,

$$\alpha=-\frac{2\sigma}{21},\qquad\beta=\frac{2\sigma}{63}.\tag{11}$$

## Problem 8. The field of an elongated octahedron

Model a cation site in a memory oxide by six point charges $-Ze$, with $e>0$ and $Z>0$. Four lie on the $\pm x$ and $\pm y$ axes at distance $a$, and two lie on the $\pm z$ axis at distance $b\ge a$. Assume that the radial function of the d shell vanishes for $r\ge a$. Write the crystal-field Hamiltonian of a $^2D$ term.

**Solution.** Put $\kappa=Ze^2/4\pi\varepsilon_0$. For $r<a$ the potential energy of an electron has the Legendre expansion

$$V(\mathbf r)=\sum_{j=1}^6\frac{\kappa}{|\mathbf r-\mathbf R_j|}=\kappa\sum_{j=1}^6\sum_{k=0}^\infty\frac{r^k}{R_j^{k+1}}P_k(\cos\gamma_j),$$

where $\gamma_j$ is the angle between $\mathbf r$ and the position $\mathbf R_j$ of charge $j$. Odd $k$ cancel between opposite charges, and $k>4$ has no matrix elements within a d shell by the triangle rule. The part with $k=0$ shifts all levels equally, and we measure energies from this shifted level.

The pair on the $z$ axis contributes $\kappa(3z^2-r^2)/b^3$ at $k=2$ and $\kappa p_4^0/4b^5$ at $k=4$. The other pairs follow on replacing $b$ by $a$ and $z$ by $x$ or $y$. Their sums are reduced with

$$(3x^2-r^2)+(3y^2-r^2)=-(3z^2-r^2),$$

$$35(x^4+y^4)-30(x^2+y^2)r^2+6r^4=\tfrac34\,p_4^0+\tfrac{35}4\,p_4^4 .$$

The part of $V$ that splits the shell is thus $A_2^0(3z^2-r^2)+A_4^0p_4^0+A_4^4p_4^4$, with

$$A_2^0=\kappa\left(\frac1{b^3}-\frac1{a^3}\right),\qquad A_4^0=\kappa\left(\frac1{4b^5}+\frac3{16a^5}\right),\qquad A_4^4=\frac{35\kappa}{16a^5}.\tag{12}$$

Summing over the electrons and using Eqs. (1) and (10) gives

$$H=B_2^0\left(3L_z^2-6\right)+B_4^0O_4^0+B_4^4O_4^4,\qquad B_2^0=\alpha\langle r^2\rangle A_2^0,\qquad B_4^q=\beta\langle r^4\rangle A_4^q.\tag{13}$$

Each of the configurations $d^1$ and $d^9$ has ten states, all belonging to $^2D$. Elements between terms, like that of Problem 5, therefore do not arise, and Eq. (13) represents the field in the whole configuration.

## Problem 9. The $^2D$ terms of Ti³⁺ and Cu²⁺

Place Ti³⁺ ($3d^1$) or Cu²⁺ ($3d^9$) at the site of Problem 8. Take Eq. (13) as the Hamiltonian, without spin–orbit coupling or mixing with other configurations.

(a) Find the levels and the signs of their splittings.

(b) Evaluate them for the assumed model parameters $Z$ = 2, $a$ = 2.0 Å and $b$ = 2.1 Å. The assumed radial moments are $\langle r^2\rangle$ = 0.5 Å² and $\langle r^4\rangle$ = 0.5 Å⁴ for Ti³⁺, and $\langle r^2\rangle$ = 0.3 Å² and $\langle r^4\rangle$ = 0.2 Å⁴ for Cu²⁺.

(c) Find $\langle Q_{zz}\rangle$ in the ground level of each ion.

**Solution.** (a) The first two operators in $H$ are diagonal in $M_L$. The operator $O_4^4$ connects $M_L=2$ with $M_L=-2$ through the element $12$ and has no other elements. The eigenstates, labelled by the representations of the site group $D_{4h}$, are the following; each has a further twofold spin degeneracy.

| Level | Orbital state | Transforms as | Energy $W$ |
|---|---|---|---|
| $B_{1g}$ | $(\lvert2\rangle+\lvert-2\rangle)/\sqrt2$ | $x^2-y^2$ | $6B_2^0+12B_4^0+12B_4^4$ |
| $A_{1g}$ | $\lvert0\rangle$ | $3z^2-r^2$ | $-6B_2^0+72B_4^0$ |
| $B_{2g}$ | $(\lvert2\rangle-\lvert-2\rangle)/\sqrt2$ | $xy$ | $6B_2^0+12B_4^0-12B_4^4$ |
| $E_g$ | $\lvert\pm1\rangle$ | $xz,\ yz$ | $-3B_2^0-48B_4^0$ |

For Ti³⁺ the third column names the orbital of the electron. For Cu²⁺ it names the orbital of the hole, since the full shell is invariant under the site group.

Define $\Delta=W(B_{1g})-W(B_{2g})$, $\delta_e=W(B_{1g})-W(A_{1g})$ and $\delta_t=W(B_{2g})-W(E_g)$. With $D_k=a^{-k}-b^{-k}$, Eqs. (11)–(13) give

$$\begin{aligned}\Delta&=24B_4^4=\frac{5\sigma\kappa\langle r^4\rangle}{3a^5},\\\delta_e&=12B_2^0-60B_4^0+12B_4^4=\sigma\kappa\left[\tfrac87\langle r^2\rangle D_3+\tfrac{10}{21}\langle r^4\rangle D_5\right],\\\delta_t&=9B_2^0+60B_4^0-12B_4^4=\sigma\kappa\left[\tfrac67\langle r^2\rangle D_3-\tfrac{10}{21}\langle r^4\rangle D_5\right].\end{aligned}\tag{14}$$

For $b=a$ both $\delta_e$ and $\delta_t$ vanish. The term then consists of an orbital doublet ($B_{1g}$, $A_{1g}$) and an orbital triplet ($B_{2g}$, $E_g$), separated by $|\Delta|$. The triplet is lower for Ti³⁺ and the doublet is lower for Cu²⁺.

For $b>a$ both $D_3$ and $D_5$ are positive, so $\delta_e$ has the sign of $\sigma$. In $\delta_t$ the two ranks compete. The radial function is confined to $r<a$, so $\langle r^4\rangle\le a^2\langle r^2\rangle$, and

$$D_5=5\int_a^b\frac{ds}{s^6}<\frac5{a^2}\int_a^b\frac{ds}{s^4}=\frac{5D_3}{3a^2}.$$

Consequently

$$\sigma\delta_t>\left(\tfrac67-\tfrac{50}{63}\right)\kappa\langle r^2\rangle D_3=\tfrac4{63}\,\kappa\langle r^2\rangle D_3>0 .$$

The rank-2 part, and with it the sign of $\alpha$, decides the sign of $\delta_t$. All three splittings have the sign of $\sigma$. For every $b>a$ in this model, $B_{1g}$ is therefore the highest level of Ti³⁺ and the ground level of Cu²⁺.

(b) The assumed parameters give the following values for the model, all in meV.

| Quantity | Ti³⁺ | Cu²⁺ |
|---|---|---|
| $B_2^0$ | 23.3 | −14.0 |
| $B_4^0$ | 5.48 | −2.19 |
| $B_4^4$ | 31.2 | −12.5 |
| $W(B_{1g})$ | 580.8 | -260.3 |
| $W(A_{1g})$ | 254.3 | -73.7 |
| $W(B_{2g})$ | -169.2 | 39.7 |
| $W(E_g)$ | -332.9 | 147.2 |
| $\Delta$ | 750.0 | -300.0 |
| $\delta_e$ | 326.5 | -186.6 |
| $\delta_t$ | 163.7 | -107.5 |

In order of increasing energy, the levels of the model Ti³⁺ ion are $E_g$, $B_{2g}$, $A_{1g}$, $B_{1g}$, and those of the model Cu²⁺ ion run in the reverse order. The first excitation energy is $\delta_t$ = 164 meV for Ti³⁺, to which the rank-2 field contributes $9B_2^0$ = 210 meV. For Cu²⁺ it is $-\delta_e$ = 187 meV, to which the rank-2 field contributes $-12B_2^0$ = 168 meV.

(c) The $E_g$ ground level of Ti³⁺ has $L_z^2=1$, and the $B_{1g}$ ground level of Cu²⁺ has $L_z^2=4$. Equations (1) and (7) give

$$\langle Q_{zz}\rangle_{\mathrm{Ti}}=-\tfrac2{21}(3-6)\langle r^2\rangle=\tfrac27\langle r^2\rangle,\qquad\langle Q_{zz}\rangle_{\mathrm{Cu}}=\tfrac2{21}(12-6)\langle r^2\rangle=\tfrac47\langle r^2\rangle .$$

With the assumed moments these are 0.143 Å² and 0.171 Å². The two ions have opposite $\alpha$, and their ground levels have opposite signs of $3L_z^2-6$, so $\langle Q_{zz}\rangle$ is positive for both. Each electron cloud is elongated toward the two more distant charges. Since $A_2^0<0$, the rank-2 energy $A_2^0\langle Q_{zz}\rangle$ of the ground level is negative in both cases: −70.0 meV for Ti³⁺ and −84.0 meV for Cu²⁺.